# Hydrogen diffusion with saturable traps in local equilibrium: a program that tests the result

```python
"""
Result under test: immobile saturable traps in local equilibrium give
    J = -D dc/dx = -D_eff dC/dx,   D_eff = D / (1 + K N / (1 + K c)^2).
c: mobile concentration, C: mobile plus trapped concentration,
N: trap density, K: binding constant, D: diffusivity without traps.
Film simulations use u = K c, position / L and time * D / L^2.
Concentrations are in cm^-3, lengths in cm, energies in eV, times in s.
"""
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp, trapezoid
from scipy.optimize import brentq
from scipy.sparse import lil_matrix
from scipy.special import gammaln, expit

# Round model inputs, in the rough regime of an amorphous oxide film
temperature = 473.15
migration_energy = 0.8
binding_energy = 0.5
attempt_rate = 1.0e13
hop_length = 3.0e-8
trap_density = 1.0e20
surface_mobile = 1.0e18
thickness = 50.0e-7
energy_spread = 0.1
electron_mass = 0.3
background_electrons = 1.0e18

boltzmann = constants.k / constants.e
site_density = 1.0 / hop_length**3


def diffusivity(temp):
    return attempt_rate * hop_length**2 / 6 * np.exp(
        -migration_energy / (boltzmann * temp))


def binding_constant(temp):
    return np.exp(binding_energy / (boltzmann * temp)) / site_density


kT = boltzmann * temperature
D = diffusivity(temperature)
K = binding_constant(temperature)
KN = K * trap_density
u_surface = K * surface_mobile
release_rate = attempt_rate * np.exp(-(migration_energy + binding_energy) / kT)
time_unit = thickness**2 / D
exchange = release_rate * time_unit


def slope_ratio(u):
    return KN / (1 + u)**2


def total_from_mobile(c):
    return c + trap_density * K * c / (1 + K * c)


def mobile_from_total(total, bind, traps):
    b = 1 + bind * traps - bind * total
    return 2 * total / (b + np.sqrt(b * b + 4 * bind * total))


total_surface = total_from_mobile(surface_mobile)

# Isotherm against an explicit canonical sum over arrangements


def log_choose(n, k):
    return gammaln(n + 1) - gammaln(k + 1) - gammaln(n - k + 1)


sites = 4.0e8
traps = float(round(sites * trap_density / site_density))
count_errors = []
for filling in (0.25, 0.85):
    atoms = float(round(filling * traps))
    free = np.arange(0.0, 60001.0)
    log_weight = (log_choose(traps, atoms - free) + log_choose(sites, free)
                  + (atoms - free) * binding_energy / kT)
    weight = np.exp(log_weight - log_weight.max())
    counted = np.sum(weight * free) / np.sum(weight)
    volume = sites / site_density
    predicted = volume * mobile_from_total(atoms / volume, K, traps / volume)
    count_errors.append(abs(counted / predicted - 1))
assert max(count_errors) < 2e-3

# Effective diffusivity against numerical differentiation of c(C)
table_c = np.array([1e15, 1e16, 1e17, 1e18, 1e19])
for c in table_c:
    total = total_from_mobile(c)
    h = 1e-4 * total
    derivative = (mobile_from_total(total + h, K, trap_density)
                  - mobile_from_total(total - h, K, trap_density)) / (2 * h)
    assert abs(derivative * (1 + slope_ratio(K * c)) - 1) < 1e-5

# Slow decay of a small wave, from the nonlinear trapping kinetics


def wave_rates(state, u_mean, q):
    u, theta = state
    capture = exchange * (u * (1 - theta) - theta)
    return np.array([-q * q * (u - u_mean) - KN * capture, capture])


q_film = np.pi / 2
epsilon = {}
for c in (1e16, surface_mobile):
    u = K * c
    centre = np.array([u, u / (1 + u)])
    jacobian = np.zeros((2, 2))
    for j in range(2):
        step = np.zeros(2)
        step[j] = 1e-3
        jacobian[:, j] = (wave_rates(centre + step, u, q_film)
                          - wave_rates(centre - step, u, q_film)) / 2e-3
    slow = np.min(-np.linalg.eigvals(jacobian).real)
    R = slope_ratio(u)
    eps = q_film**2 * R / (exchange * (1 + u) * (1 + R)**2)
    epsilon[c] = eps
    assert abs(slow * (1 + R) / q_film**2 - (1 - eps)) < 2 * eps**2

# Tagged atoms: two-state jumps in a uniform background
q_small = 0.01
for u in (0.05, u_surface):
    to_trap = exchange * KN * (1 - u / (1 + u))
    jumps = np.array([[-q_small**2 - to_trap, exchange],
                      [to_trap, -exchange]])
    slow = np.min(-np.linalg.eigvals(jumps).real)
    assert abs(slow / q_small**2 * (1 + KN / (1 + u)) - 1) < 1e-3

# Film simulation: fixed surface value, blocked back face
cells = 100
dx = 1.0 / cells


def laplacian(u, surface):
    extended = np.concatenate(([surface], u, [u[-2]]))
    return np.diff(extended, 2) / dx**2


def run_film(model, surface, start, end_time, rate=1.0):
    fields = 2 if model == "kinetic" else 1
    size = fields * cells + 1
    pattern = lil_matrix((size, size))
    for i in range(cells):
        for j in range(max(0, i - 1), min(cells, i + 2)):
            pattern[i, j] = 1
        if fields == 2:
            pattern[i, cells + i] = 1
            pattern[cells + i, i] = 1
            pattern[cells + i, cells + i] = 1
    pattern[size - 1, cells - 1] = 1

    def change(t, y):
        u = y[:cells]
        out = np.empty(size)
        if model == "kinetic":
            theta = y[cells:2 * cells]
            capture = rate * (u * (1 - theta) - theta)
            out[:cells] = laplacian(u, surface) - KN * capture
            out[cells:2 * cells] = capture
        elif model == "effective":
            out[:cells] = laplacian(u, surface) / (1 + slope_ratio(u))
        else:
            ext = np.concatenate(([surface], u, [u[-2]]))
            middle = (ext[1:] + ext[:-1]) / 2
            flux = np.diff(ext) / dx / (1 + slope_ratio(middle))
            out[:cells] = np.diff(flux) / dx
        out[-1] = (u[-1] - surface) / (start - surface)
        return out

    initial = np.full(size, float(start))
    if fields == 2:
        initial[cells:2 * cells] = start / (1 + start)
    initial[-1] = 0.0
    times = np.geomspace(1e-3, end_time, 3000)
    answer = solve_ivp(change, (0, end_time), initial, method="BDF",
                       t_eval=times, rtol=1e-6, atol=1e-10,
                       jac_sparsity=pattern.tocsc())
    assert answer.success
    u = answer.y[:cells]
    if fields == 2:
        theta = answer.y[cells:2 * cells]
    else:
        theta = u / (1 + u)
    content = u + KN * theta
    edge = surface + KN * surface / (1 + surface)
    first = start + KN * start / (1 + start)
    mean_content = dx * (edge / 2 + content[:-1].sum(axis=0) + content[-1] / 2)
    progress = (mean_content - first) / (edge - first)
    return times, u, progress, answer.y[-1, -1]


fill_end = 300.0
times, u_fill, fill, mean_fill = run_film(
    "effective", u_surface, 0.0, fill_end)
times_out, u_empty, empty, mean_empty = run_film(
    "effective", 0.0, u_surface, 6000.0)
wrong_mean = run_film("wrong", u_surface, 0.0, fill_end)[3]
mean_formula = total_surface / surface_mobile / 2
assert abs(mean_fill / mean_formula - 1) < 1e-3
assert abs(mean_empty / mean_formula - 1) < 1e-3
assert wrong_mean < 0.5 * mean_formula

fill50, fill90 = np.interp([0.5, 0.9], fill, times)
empty50, empty90 = np.interp([0.5, 0.9], empty, times_out)
assert empty90 > 2 * fill90
log_back = np.log(np.maximum(u_empty[-1], 1e-300))
late = np.interp([2000.0, 3000.0], times_out, log_back)
late_rate = (late[0] - late[1]) / 1000.0
assert abs(late_rate * (1 + KN) / (np.pi / 2)**2 - 1) < 2e-3

# Full kinetics must approach the effective equation for fast exchange
index = np.searchsorted(times, fill50)
profile_errors = []
kinetic_times = None
for speed in (1, 10, 100):
    t, u, progress, mean = run_film(
        "kinetic", u_surface, 0.0, fill_end, exchange * speed)
    assert abs(mean / mean_formula - 1) < 1e-3
    profile_errors.append(
        np.max(np.abs(u[:, index] - u_fill[:, index])) / u_surface)
    if speed == 1:
        kinetic_times = np.interp([0.5, 0.9], progress, t)
assert profile_errors[0] > profile_errors[1] > profile_errors[2]
assert profile_errors[2] < 0.1 * profile_errors[0]
assert profile_errors[2] < 2e-3

# Neglected effect: Gaussian spread of binding energies
offset = np.linspace(-6, 6, 1201) * energy_spread
gauss = np.exp(-offset**2 / (2 * energy_spread**2))
gauss /= gauss.sum()
K_spread = K * np.exp(offset / kT)


def trapped_spread(c):
    return trap_density * np.sum(gauss * K_spread * c / (1 + K_spread * c))


spread_factor = {}
for c in (1e16, surface_mobile):
    R_spread = trap_density * np.sum(gauss * K_spread / (1 + K_spread * c)**2)
    h = 1e-4 * c
    numeric = (trapped_spread(c + h) - trapped_spread(c - h)) / (2 * h)
    assert abs(numeric / R_spread - 1) < 1e-5
    spread_factor[c] = (1 + slope_ratio(K * c)) / (1 + R_spread)
mean_spread = (1 + trapped_spread(surface_mobile) / surface_mobile) / 2

# Neglected effect: field of free electrons if all hydrogen is H+
band_density = 2 * (electron_mass * constants.m_e * constants.k * temperature
                    / (2 * np.pi * constants.hbar**2))**1.5 * 1e-6
y_grid = np.linspace(0, 10, 1501)


def fermi_half(eta):
    return trapezoid(4 / np.sqrt(np.pi) * y_grid**2
                     * expit(eta - y_grid**2), y_grid)


def fermi_minus_half(eta):
    return trapezoid(2 / np.sqrt(np.pi) * expit(eta - y_grid**2), y_grid)


def reduced_level(c):
    n = background_electrons + total_from_mobile(c)
    return brentq(lambda eta: fermi_half(eta) - n / band_density, -30, 40,
                  xtol=1e-12)


field_factors = []
for c in np.geomspace(1e14, surface_mobile, 25):
    eta = reduced_level(c)
    n = background_electrons + total_from_mobile(c)
    factor = 1 + (c * (1 + slope_ratio(K * c)) / n
                  * fermi_half(eta) / fermi_minus_half(eta))
    h = 1e-3
    numeric = 1 + (reduced_level(c * np.exp(h))
                   - reduced_level(c * np.exp(-h))) / (2 * h)
    assert abs(numeric / factor - 1) < 1e-4
    field_factors.append(factor)

# Storage at room temperature with the total hydrogen content unchanged
D_room = diffusivity(300.0)
mobile_room = mobile_from_total(total_surface, binding_constant(300.0),
                                trap_density)
storage = total_surface * thickness**2 / (2 * D_room * mobile_room)


def show(label, value, unit=""):
    print(f"{label}: {value:.4g} {unit}".rstrip())


show("Temperature", temperature, "K")
show("Migration energy", migration_energy, "eV")
show("Binding energy", binding_energy, "eV")
show("Attempt rate", attempt_rate, "1/s")
show("Hop length", hop_length * 1e8, "angstrom")
show("Mobile site density", site_density, "cm^-3")
show("Trap density N", trap_density, "cm^-3")
show("Surface mobile concentration c0", surface_mobile, "cm^-3")
show("Film thickness L", thickness * 1e7, "nm")
show("Thermal energy", kT, "eV")
show("Trap-free diffusivity D", D, "cm^2/s")
show("Binding constant K", K, "cm^3")
show("K N", KN)
show("K c0", u_surface)
show("Trap filling at c0", u_surface / (1 + u_surface))
show("Total concentration C0", total_surface, "cm^-3")
show("C0/c0", total_surface / surface_mobile)
show("R at c0", slope_ratio(u_surface))
for c in table_c:
    print(f"c = {c:.0e} cm^-3: D_eff = "
          f"{D / (1 + slope_ratio(K * c)):.3e} cm^2/s")
show("Tracer diffusivity at c0", D * surface_mobile / total_surface, "cm^2/s")
show("L^2/D", time_unit, "s")
show("Exact mean back-face time", mean_formula * time_unit, "s")
show("Simulated mean time, filling", mean_fill * time_unit, "s")
show("Simulated mean time, emptying", mean_empty * time_unit, "s")
show("Mean time from constant D_eff(0)", (1 + KN) * time_unit / 2, "s")
show("Mean time from constant D_eff(c0)",
     (1 + slope_ratio(u_surface)) * time_unit / 2, "s")
show("Mean time from wrong divergence form", wrong_mean * time_unit, "s")
show("50% filling time", fill50 * time_unit, "s")
show("90% filling time", fill90 * time_unit, "s")
show("50% emptying time", empty50 * time_unit, "s")
show("90% emptying time", empty90 * time_unit, "s")
show("Final emptying rate", late_rate / time_unit, "1/s")
show("Trap release rate p", release_rate, "1/s")
show("Kinetic correction epsilon at c = 1e16 cm^-3", epsilon[1e16])
show("Kinetic correction epsilon at c0", epsilon[surface_mobile])
show("50% filling time, full kinetics", kinetic_times[0] * time_unit, "s")
show("90% filling time, full kinetics", kinetic_times[1] * time_unit, "s")
print("Profile error / c0 at exchange speed 1, 10, 100: "
      + ", ".join(f"{e:.2e}" for e in profile_errors))
show("Mobile site occupation at c0", surface_mobile / site_density)
show("Mean trap spacing", trap_density**(-1 / 3) * 1e7, "nm")
show("Binding-energy spread (standard deviation)", energy_spread, "eV")
show("D_eff factor from spread, c = 1e16 cm^-3", spread_factor[1e16])
show("D_eff factor from spread, c = c0", spread_factor[surface_mobile])
show("Mean back-face time with spread", mean_spread * time_unit, "s")
show("Electron mass for field estimate", electron_mass, "electron masses")
show("Background electrons for field estimate", background_electrons, "cm^-3")
show("Largest flux factor from field, c up to c0", max(field_factors))
show("Flux factor from field at c0", field_factors[-1])
show("D at 300 K", D_room, "cm^2/s")
show("Mobile concentration at 300 K, same C0", mobile_room, "cm^-3")
show("Mean back-face emptying time at 300 K",
     storage / constants.year, "years")
print("ALL CHECKS PASSED")
```

Output:

```
Temperature: 473.1 K
Migration energy: 0.8 eV
Binding energy: 0.5 eV
Attempt rate: 1e+13 1/s
Hop length: 3 angstrom
Mobile site density: 3.704e+22 cm^-3
Trap density N: 1e+20 cm^-3
Surface mobile concentration c0: 1e+18 cm^-3
Film thickness L: 50 nm
Thermal energy: 0.04077 eV
Trap-free diffusivity D: 4.517e-12 cm^2/s
Binding constant K: 5.717e-18 cm^3
K N: 571.7
K c0: 5.717
Trap filling at c0: 0.8511
Total concentration C0: 8.611e+19 cm^-3
C0/c0: 86.11
R at c0: 12.67
c = 1e+15 cm^-3: D_eff = 7.978e-15 cm^2/s
c = 1e+16 cm^-3: D_eff = 8.814e-15 cm^2/s
c = 1e+17 cm^-3: D_eff = 1.943e-14 cm^2/s
c = 1e+18 cm^-3: D_eff = 3.304e-13 cm^2/s
c = 1e+19 cm^-3: D_eff = 3.864e-12 cm^2/s
Tracer diffusivity at c0: 5.246e-14 cm^2/s
L^2/D: 5.535 s
Exact mean back-face time: 238.3 s
Simulated mean time, filling: 238.3 s
Simulated mean time, emptying: 238.3 s
Mean time from constant D_eff(0): 1585 s
Mean time from constant D_eff(c0): 37.83 s
Mean time from wrong divergence form: 72.58 s
50% filling time: 67.11 s
90% filling time: 220.4 s
50% emptying time: 227.2 s
90% emptying time: 1695 s
Final emptying rate: 0.0007785 1/s
Trap release rate p: 0.1422 1/s
Kinetic correction epsilon at c = 1e16 cm^-3: 0.005774
Kinetic correction epsilon at c0: 0.03164
50% filling time, full kinetics: 67.91 s
90% filling time, full kinetics: 222.2 s
Profile error / c0 at exchange speed 1, 10, 100: 1.06e-02, 1.19e-03, 1.20e-04
Mobile site occupation at c0: 2.7e-05
Mean trap spacing: 2.154 nm
Binding-energy spread (standard deviation): 0.1 eV
D_eff factor from spread, c = 1e16 cm^-3: 0.6121
D_eff factor from spread, c = c0: 1.123
Mean back-face time with spread: 201.7 s
Electron mass for field estimate: 0.3 electron masses
Background electrons for field estimate: 1e+18 cm^-3
Largest flux factor from field, c up to c0: 2.52
Flux factor from field at c0: 1.63
D at 300 K: 5.454e-17 cm^2/s
Mobile concentration at 300 K, same C0: 9.149e+14 cm^-3
Mean back-face emptying time at 300 K: 684.1 years
ALL CHECKS PASSED
```
